# Why a metal gate gives channel charges an inverse-cube Coulomb tail: test program

```python
# RESULT UNDER TEST: a fixed charge at depth z0 in a semiconductor, under an
# oxide of thickness t and a grounded metal gate, has the in-plane far potential
#     phi(r) = 2 L^2 / (eps_s r^3),   L = z0 + (eps_s/eps_ox) t,
# per unit charge in Gaussian form, with no mobile charge in the semiconductor.
# r: lateral distance; k: lateral wave number; eps_s, eps_ox: permittivities.
# Lengths are in nm; multiplying phi by COULOMB gives an energy in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0, k0

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
KB = const.k / const.e                                    # eV/K
EPS_S, EPS_OX = 11.7, 3.9        # rough values for Si and SiO2
T_OX, Z0 = 2.0, 2.0              # nm
BETA = (EPS_S - EPS_OX) / (EPS_S + EPS_OX)
OX_EQ = EPS_S / EPS_OX * T_OX    # oxide as equivalent semiconductor thickness
L = Z0 + OX_EQ


def potential(r, z=Z0, zp=Z0, t=T_OX):
    """Image series for the gated stack, per unit charge."""
    total = 1 / np.sqrt(r**2 + (z - zp)**2)
    total += BETA / np.sqrt(r**2 + (z + zp)**2)
    for n in range(1, 90):
        h = z + zp + 2 * n * t
        total -= (1 - BETA**2) * BETA**(n - 1) / np.sqrt(r**2 + h**2)
    return total / EPS_S


def potential_no_gate(r):
    return (1 / r + BETA / np.sqrt(r**2 + 4 * Z0**2)) / EPS_S


def kernel(k, z=Z0, zp=Z0, metal_length=0.0):
    """Lateral Fourier transform; metal_length is the gate screening length."""
    th = np.tanh(k * T_OX)
    if metal_length == 0:
        y = EPS_OX * k / th
    else:
        ym = np.sqrt(k**2 + 1 / metal_length**2)
        y = EPS_OX * k * (ym + EPS_OX * k * th) / (EPS_OX * k + ym * th)
    refl = (EPS_S * k - y) / (EPS_S * k + y)
    return 2 * np.pi / (EPS_S * k) * (
        np.exp(-k * abs(z - zp)) + refl * np.exp(-k * (z + zp)))


def finite_difference(k, t=T_OX, h=0.02):
    """Poisson equation at fixed k: potential at the charge, and gate charge."""
    n_ox, src = round(t / h), round((t + Z0) / h)
    n = src + int(25 / k / h)
    eps = np.where(np.arange(n) < n_ox, EPS_OX, EPS_S)
    left, right = eps[:-1], eps[1:]
    ab = np.zeros((3, n - 1))
    ab[1] = (left + right) / h + k**2 * h * (left + right) / 2
    ab[0, 1:] = -right[:-1] / h
    ab[2, :-1] = -left[1:] / h
    rhs = np.zeros(n - 1)
    rhs[src - 1] = 4 * np.pi
    phi = solve_banded((1, 1), ab, rhs)
    return phi[src - 1], -EPS_OX * phi[0] / h / (4 * np.pi)


# Kernel against direct solution of the Poisson equation, with and without gate
for k in (0.05, 0.2, 0.6):
    assert abs(finite_difference(k)[0] / kernel(k) - 1) < 1e-3
k = 0.1
far_gate = finite_difference(k, t=100.0)[0]
no_gate_k = 2 * np.pi / (EPS_S * k) * (1 + BETA * np.exp(-2 * k * Z0))
assert abs(far_gate / no_gate_k - 1) < 1e-3
r_far = 2000.0
assert abs(potential_no_gate(r_far) * r_far * (EPS_S + EPS_OX) / 2 - 1) < 1e-3

# The gate carries the whole opposite charge, and its lever arm is L
k_small = 2e-3
gate_charge = finite_difference(k_small)[1]
lever_arm = -np.log(-gate_charge) / k_small
assert abs(lever_arm / L - 1) < 0.01
gate_total = 2 * finite_difference(k_small)[1] - finite_difference(2 * k_small)[1]
assert abs(gate_total + 1) < 1e-3

# Image series against a numerical Hankel transform of the kernel
K = np.linspace(1e-9, 3.0, 300001)
SMEAR = np.exp(-(3.0 * K)**2 / 2)   # 3 nm blur: negligible for the far tail


def transform(values, r):
    return simpson(K * j0(K * r) * values, x=K) / (2 * np.pi)


induced = transform(kernel(K) - 2 * np.pi / (EPS_S * K), 20.0)
assert abs(induced / (potential(20.0) - 1 / (EPS_S * 20.0)) - 1) < 1e-3
r_test = 1500.0
tail_test = 2 * L**2 / (EPS_S * r_test**3)
assert abs(transform(kernel(K) * SMEAR, r_test) / potential(r_test) - 1) < 2e-3


def slope(r):
    return np.log(potential(1.01 * r) / potential(r / 1.01)) / (2 * np.log(1.01))


# Inverse-cube law, its prefactor, and its growth with electrical height
assert abs(potential(r_far) * EPS_S * r_far**3 / (2 * L**2) - 1) < 1e-3
assert abs(slope(r_far) + 3) < 2e-3
z_other = 12.0
height_law = 2 * L * (z_other + OX_EQ) / (EPS_S * r_far**3)
assert abs(potential(r_far, z=z_other) / height_law - 1) < 3e-3

# Mobile sheet in the channel: same power, tail multiplied by 1/(1+eta)^2
for z_sheet in (Z0, 20.0):
    for eta in (0.3, 1.0):
        chi = eta * EPS_S / (4 * np.pi * (z_sheet + OX_EQ))
        cross = kernel(K, Z0, z_sheet)
        own = kernel(K, z_sheet, z_sheet)
        screened = kernel(K) - chi * cross**2 / (1 + chi * own)
        ratio = transform(screened * SMEAR, r_test) / tail_test
        assert abs(ratio * (1 + eta)**2 - 1) < 0.015

# Imperfect metal: the lever arm grows by eps_s times its screening length
METAL_LENGTH = 0.05   # nm, rough
L_metal = L + EPS_S * METAL_LENGTH
soft = transform(kernel(K, metal_length=METAL_LENGTH) * SMEAR, r_test)
assert abs(soft / tail_test / (L_metal / L)**2 - 1) < 0.01


def two_planes(r, gap, height):
    """Charge between two grounded planes, as a sum over modes (eps = 1)."""
    n = np.arange(1, 2001)
    return 4 / gap * np.sum(np.sin(n * np.pi * height / gap)**2
                            * k0(n * np.pi * r / gap))


# Two planes: mode sum against image sum, then exponential loss of the tail
m = np.arange(-20000, 20001)
gap = 20.0
images = np.sum(1 / np.sqrt(30.0**2 + (2 * m * gap)**2)
                - 1 / np.sqrt(30.0**2 + (2 * L + 2 * m * gap)**2))
assert abs(images / two_planes(30.0, gap, L) - 1) < 1e-3
decay = -np.log(two_planes(200.0, gap, L) / two_planes(180.0, gap, L)
                * np.sqrt(200 / 180)) / 20.0
assert abs(decay * gap / np.pi - 1) < 0.01

# Worked example: Si transistor with a 1000 nm gate, treated in one dimension;
# below threshold at 300 K, about at threshold at 400 K
TEMP, HOT = 300.0, 400.0
DOPING_CM3, NI_300, BAND_GAP = 1e15, 1e10, 1.12
PSI, GATE_LENGTH, R_REF = 0.40, 1000.0, 100.0
doping = DOPING_CM3 * 1e-21
depletion = np.sqrt(2 * EPS_S * PSI / (4 * np.pi * COULOMB * doping))
field = 2 * PSI / depletion   # V/nm


def residual_electrons(temp):
    """Thin-sheet estimate: density (cm^-2), mean depth (nm) and eta.

    The band gap is held fixed, which makes ni at 400 K about 3.5e12 cm^-3.
    Measured silicon has about 5.5e12, so it holds more electrons there and
    loses more of the tail than this estimate gives.
    """
    kt = KB * temp
    ni = NI_300 * (temp / 300)**1.5 * np.exp(
        -BAND_GAP / 2 * (1 / kt - 1 / (KB * 300)))
    depth = kt / field
    sheet = ni**2 / DOPING_CM3 * np.exp(PSI / kt) * depth * 1e-7
    eta = 4 * np.pi * (depth + OX_EQ) * COULOMB * sheet * 1e-14 / (EPS_S * kt)
    return sheet, depth, eta


tail_constant = 2 * COULOMB * L**2 / EPS_S
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0] * 1e9
onset = brentq(lambda r: potential(r) * EPS_S * r**3 / (2 * L**2) - 0.9, 10, 1000)
one_plane = 1 / R_REF - 1 / np.sqrt(R_REF**2 + 4 * L**2)
back_change = two_planes(R_REF, depletion + OX_EQ, L) / one_plane - 1
wall_change = -R_REF**3 * (1 / (GATE_LENGTH - R_REF)**3
                           + 1 / (GATE_LENGTH + R_REF)**3)
n_half = (np.sqrt(2) - 1) * EPS_S * KB * TEMP / (4 * np.pi * L * COULOMB) * 1e14

print(f"Permittivities Si, SiO2 (rough): {EPS_S}, {EPS_OX}")
print(f"Oxide thickness, charge depth: {T_OX}, {Z0} nm")
print(f"Interface ratio beta: {BETA:.3f}")
print(f"e^2/(4 pi eps0): {COULOMB:.4f} eV nm")
print(f"Oxide as equivalent Si thickness: {OX_EQ:.2f} nm")
print(f"Electrical height L: {L:.2f} nm")
print(f"Lever arm from Poisson solution: {lever_arm:.3f} nm")
print(f"Total gate charge / q (k -> 0): {gate_total:.4f}")
print(f"Tail constant: {tail_constant:.3f} eV nm^3")
print(f"Tail constant: {tail_constant / hartree / bohr**3:.1f} hartree bohr^3")
print("Electron energies: r in nm, U in eV; no gate = oxide in its place")
for r in (5.0, 20.0, 50.0, 100.0, 200.0):
    print(f" r={r:.0f}: gated {COULOMB * potential(r):.3e},"
          f" no gate {COULOMB * potential_no_gate(r):.3e}")
    print(f"   tail law {tail_constant / r**3:.3e}, local power {slope(r):.3f}")
print(f"Gate reduces U at {R_REF:.0f} nm by factor: "
      f"{potential_no_gate(R_REF) / potential(R_REF):.1f}")
print(f"U within 10 percent of tail law beyond: {onset:.1f} nm")
print(f"Doping: {DOPING_CM3:.1e} cm^-3; surface potential: {PSI:.2f} V")
print(f"Intrinsic density at 300 K (rough): {NI_300:.1e} cm^-3")
print(f"Band gap, held fixed with temperature (rough): {BAND_GAP} eV")
print(f"Mean acceptor spacing: {doping**(-1 / 3):.0f} nm")
print(f"Thermal energy at {TEMP:.0f} K: {KB * TEMP:.5f} eV")
print(f"Depletion depth: {depletion:.0f} nm")
print(f"Field in Si, oxide: {10 * field:.4f}, "
      f"{10 * field * EPS_S / EPS_OX:.4f} MV/cm")
for temp in (TEMP, HOT):
    sheet, depth, eta = residual_electrons(temp)
    print(f"{temp:.0f} K: electrons {sheet:.2e} cm^-2, depth {depth:.1f} nm")
    print(f"   eta {eta:.2e}, tail change {100 * ((1 + eta)**-2 - 1):.3f} percent")
print(f"Density halving the tail, sheet at charge depth, 300 K: {n_half:.2e} cm^-2")
print(f"Metal screening length (rough): {METAL_LENGTH} nm")
print(f"   size of tail change: {100 * ((L_metal / L)**2 - 1):.1f} percent")
print(f"Back plane, change at {R_REF:.0f} nm: {100 * back_change:.3f} percent")
print(f"Gate length: {GATE_LENGTH:.0f} nm, charge at its middle")
print(f"Source/drain (no substrate), change at {R_REF:.0f} nm: {100 * wall_change:.3f} percent")
print(f"Two planes {gap:.0f} nm apart: decay rate {decay:.4f} per nm")
print(f"   pi/gap: {np.pi / gap:.4f} per nm")
print("PASS")
```

Printed output:

```
Permittivities Si, SiO2 (rough): 11.7, 3.9
Oxide thickness, charge depth: 2.0, 2.0 nm
Interface ratio beta: 0.500
e^2/(4 pi eps0): 1.4400 eV nm
Oxide as equivalent Si thickness: 6.00 nm
Electrical height L: 8.00 nm
Lever arm from Poisson solution: 7.968 nm
Total gate charge / q (k -> 0): -0.9996
Tail constant: 15.753 eV nm^3
Tail constant: 3906.8 hartree bohr^3
Electron energies: r in nm, U in eV; no gate = oxide in its place
 r=5: gated 1.854e-02, no gate 3.423e-02
   tail law 1.260e-01, local power -1.458
 r=20: gated 1.259e-03, no gate 9.171e-03
   tail law 1.969e-03, local power -2.408
 r=50: gated 1.128e-04, no gate 3.688e-03
   tail law 1.260e-04, local power -2.810
 r=100: gated 1.526e-05, no gate 1.846e-03
   tail law 1.575e-05, local power -2.940
 r=200: gated 1.953e-06, no gate 9.230e-04
   tail law 1.969e-06, local power -2.984
Gate reduces U at 100 nm by factor: 120.9
U within 10 percent of tail law beyond: 51.6 nm
Doping: 1.0e+15 cm^-3; surface potential: 0.40 V
Intrinsic density at 300 K (rough): 1.0e+10 cm^-3
Band gap, held fixed with temperature (rough): 1.12 eV
Mean acceptor spacing: 100 nm
Thermal energy at 300 K: 0.02585 eV
Depletion depth: 719 nm
Field in Si, oxide: 0.0111, 0.0334 MV/cm
300 K: electrons 1.22e+06 cm^-2, depth 23.2 nm
   eta 2.13e-05, tail change -0.004 percent
400 K: electrons 4.07e+09 cm^-2, depth 31.0 nm
   eta 6.75e-02, tail change -12.254 percent
Density halving the tail, sheet at charge depth, 300 K: 8.65e+10 cm^-2
Metal screening length (rough): 0.05 nm
   size of tail change: 15.2 percent
Back plane, change at 100 nm: -0.159 percent
Gate length: 1000 nm, charge at its middle
Source/drain (no substrate), change at 100 nm: -0.212 percent
Two planes 20 nm apart: decay rate 0.1571 per nm
   pi/gap: 0.1571 per nm
PASS
```
